# Photodetachment of the hydrogen negative ion in the zero-range model: a program that tests the result

```python
# Photodetachment of a weakly bound s electron in the zero-range model.
# Result under test:
#   sigma0 = (32 pi/3) alpha gamma k^3 / (k^2 + gamma^2)^3,
#   maximum at photon energy = 2 * binding energy,
#   effective-range correction: sigma = sigma0 / (1 - gamma*rho).
# gamma: decay constant of the bound state; k: wave number of the free electron;
# rho: effective range at the bound-state pole; alpha: fine-structure constant.
# Atomic units (hbar = m = e = 1, lengths in a0) are used inside the program.
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.optimize import brentq, minimize_scalar

alpha = const.fine_structure
a0_cm = const.physical_constants["Bohr radius"][0] * 100.0
hartree_eV = const.physical_constants["Hartree energy in eV"][0]

gamma = 0.25   # 1/a0, chosen round value
rho = 2.0      # a0, chosen round value
binding = gamma**2 / 2
enhancement = 1 / (1 - gamma * rho)


def sigma_formula(k):
    return 32 * np.pi / 3 * alpha * gamma * k**3 / (k**2 + gamma**2)**3


def gauss(a, b, n):
    x, w = np.polynomial.legendre.leggauss(n)
    return a + (b - a) * (x + 1) / 2, w * (b - a) / 2


# ---- Test 1: cross section from three-dimensional plane-wave integrals ----
r3, wr3 = gauss(0.0, 30 / gamma, 120)
mu3, wmu3 = gauss(-1.0, 1.0, 60)
phi3 = 2 * np.pi * np.arange(48) / 48
R3, M3, P3 = np.meshgrid(r3, mu3, phi3, indexing="ij")
Z3 = R3 * M3
X3 = R3 * np.sqrt(1 - M3**2) * np.cos(P3)
weight3 = (wr3[:, None, None] * wmu3[None, :, None] * (2 * np.pi / 48)
           * R3**2 * np.sqrt(gamma / (2 * np.pi)) * np.exp(-gamma * R3) / R3)


def plane_wave_dipole(k, cos_angle):
    sin_angle = np.sqrt(1 - cos_angle**2)
    phase = np.exp(-1j * k * (Z3 * cos_angle + X3 * sin_angle))
    return np.sum(weight3 * Z3 * phase)


direction, w_direction = np.polynomial.legendre.leggauss(4)
worst_3d = 0.0
for k in (0.5 * gamma, gamma, 2 * gamma):
    strength = np.array([abs(plane_wave_dipole(k, c))**2 for c in direction])
    angular = strength / direction**2
    assert np.ptp(angular) < 1e-6 * angular.mean()   # cos^2 distribution
    omega = (k**2 + gamma**2) / 2
    from_definition = (4 * np.pi**2 * alpha * omega * k / (8 * np.pi**3)
                       * 2 * np.pi * np.sum(w_direction * strength))
    worst_3d = max(worst_3d, abs(from_definition / sigma_formula(k) - 1))
assert worst_3d < 1e-6

# ---- Test 2: one-electron sum rule, integral of sigma = 2 pi^2 alpha ----
f_zero_range = quad(lambda k: sigma_formula(k) * k, 0, np.inf)[0] / (2 * np.pi**2 * alpha)
assert abs(f_zero_range - 1) < 1e-6
f_corrected = enhancement * f_zero_range

# ---- Test 3: singlet of orthogonal orbitals has the dipole element of one electron ----
# (in the real ion the core and outer orbitals overlap, and extra factors remain)
# orbitals: 0 = core, 1 = outer bound s orbital, 2 = outgoing p orbital
z_matrix = np.array([[0, 0, 0.7], [0, 0, 1.9], [0.7, 1.9, 0]])
unit = np.eye(3)
initial = (np.kron(unit[0], unit[1]) + np.kron(unit[1], unit[0])) / np.sqrt(2)
final = (np.kron(unit[0], unit[2]) + np.kron(unit[2], unit[0])) / np.sqrt(2)
total_z = np.kron(z_matrix, unit) + np.kron(unit, z_matrix)
assert abs(final @ total_z @ initial - z_matrix[2, 1]) < 1e-12


# ---- Square well with the same gamma and rho ----
def inner_wave_number(radius):
    return brentq(lambda x: x * np.cos(x) + gamma * radius * np.sin(x),
                  np.pi / 2, np.pi) / radius


def k_cot_delta(k2, radius):
    # s-wave scattering function, continued to negative k2
    q = np.sqrt(k2 + inner_wave_number(radius)**2 + gamma**2)
    slope = q / np.tan(q * radius)
    k = np.sqrt(complex(k2))
    c, s = np.cos(k * radius), np.sin(k * radius)
    return ((slope * c + k * s) / (c - slope * s / k)).real


def range_at(k2, radius, h=1e-4):
    return (k_cot_delta(k2 + h, radius) - k_cot_delta(k2 - h, radius)) / h


well_radius = brentq(lambda R: range_at(-gamma**2, R) - rho, 2.0, 3.5)
K_in = inner_wave_number(well_radius)
well_depth = (K_in**2 + gamma**2) / 2
threshold_range = range_at(0.0, well_radius)
assert abs(k_cot_delta(-gamma**2, well_radius) + gamma) < 1e-9

r_in, w_in = gauss(0.0, well_radius, 120)
r_out, w_out = gauss(well_radius, well_radius + 30 / gamma, 600)
r_all = np.concatenate([r_in, r_out])
w_all = np.concatenate([w_in, w_out])
u_shape = np.concatenate([
    np.exp(-gamma * well_radius) * np.sin(K_in * r_in) / np.sin(K_in * well_radius),
    np.exp(-gamma * r_out)])
tail_squared = 1 / np.sum(w_all * u_shape**2)
tail_predicted = 2 * gamma / (1 - gamma * rho)
assert abs(tail_squared / tail_predicted - 1) < 1e-5
u_well = np.sqrt(tail_squared) * u_shape
u_zero = np.sqrt(2 * gamma) * np.exp(-gamma * r_all)


def F(x):   # regular free p wave
    return np.sin(x) / x - np.cos(x)


def dF(x):
    return np.cos(x) / x - np.sin(x) / x**2 + np.sin(x)


def G(x):   # irregular free p wave
    return np.cos(x) / x + np.sin(x)


def dG(x):
    return -np.sin(x) / x - np.cos(x) / x**2 + np.cos(x)


def well_p_wave(k):
    q = np.sqrt(k**2 + 2 * well_depth)
    x, y = k * well_radius, q * well_radius
    delta = np.arctan((q * dF(y) * F(x) - k * dF(x) * F(y))
                      / (k * dG(x) * F(y) - q * dF(y) * G(x)))
    c, s = np.cos(delta), np.sin(delta)
    value = c * F(x) + s * G(x)
    slope = k * (c * dF(x) + s * dG(x))
    amplitude = (value * F(y) + slope * q * dF(y)) / (F(y)**2 + (q * dF(y))**2)
    wave = np.concatenate([amplitude * F(q * r_in),
                           c * F(k * r_out) + s * G(k * r_out)])
    return wave, delta


def sigma_radial(k, u_bound, p_wave):
    # p_wave has unit amplitude at infinity; 2/(pi k) normalizes it per energy
    dipole = np.sum(w_all * u_bound * r_all * p_wave)
    omega = (k**2 + gamma**2) / 2
    return 4 * np.pi**2 * alpha * omega / 3 * 2 / (np.pi * k) * dipole**2


def sigma_free(k):
    return sigma_radial(k, u_well, F(k * r_all))


def sigma_full(k):
    return sigma_radial(k, u_well, well_p_wave(k)[0])


# ---- Test 4: position of the maximum, from numerical cross sections ----
def peak_ratio(cross_section):
    def negative(x):   # x = photon energy / binding energy
        return -cross_section(gamma * np.sqrt(x - 1))
    return minimize_scalar(negative, bounds=(1.05, 6.0), method="bounded",
                           options={"xatol": 1e-8}).x


peak_zero = peak_ratio(lambda k: sigma_radial(k, u_zero, F(k * r_all)))
peak_free = peak_ratio(sigma_free)
peak_full = peak_ratio(sigma_full)
assert abs(peak_zero - 2) < 1e-4

# ---- Test 5: effective-range correction against the square well ----
for x in (1.1, 1.25, 1.5, 2.0):
    k = gamma * np.sqrt(x - 1)
    assert abs(sigma_free(k) / (enhancement * sigma_formula(k)) - 1) < 0.01
assert sigma_full(gamma) > sigma_free(gamma)   # attraction in the p wave

# ---- Test 6: complete spectrum of the well obeys the sum rule ----
f_well = 0.0
for low, high in ((0.0, 1.0), (1.0, 6.0)):
    for k, w in zip(*gauss(low, high, 60)):
        f_well += w * k * sigma_full(k) / (2 * np.pi**2 * alpha)
assert abs(f_well - 1) < 1e-3
assert f_corrected > f_well

# ---- Worked example ----
sigma_peak = sigma_formula(gamma)
assert abs(sigma_peak / (4 * np.pi * alpha / (3 * gamma**2)) - 1) < 1e-12
peak_eV = 2 * binding * hartree_eV
wavelength_nm = const.h * const.c / (peak_eV * const.e) * 1e9
print(f"gamma = {gamma:.2f} 1/a0")
print(f"effective range rho = {rho:.2f} a0")
print(f"gamma*rho = {gamma * rho:.3f} (no unit)")
print(f"enhancement 1/(1-gamma*rho) = {enhancement:.3f} (no unit)")
print(f"binding energy = {binding * hartree_eV:.4f} eV")
print(f"peak photon energy = {peak_eV:.4f} eV")
print(f"peak wavelength = {wavelength_nm:.1f} nm")
print(f"peak sigma, zero range = {sigma_peak:.4f} a0^2")
print(f"peak sigma, zero range = {sigma_peak * a0_cm**2:.4e} cm^2")
print(f"peak sigma, corrected = {enhancement * sigma_peak:.4f} a0^2")
print(f"peak sigma, corrected = {enhancement * sigma_peak * a0_cm**2:.4e} cm^2")
print(f"largest relative error, 3D quadrature = {worst_3d:.1e}")
print(f"numerical peak/binding, zero range = {peak_zero:.5f}")
print(f"square-well radius = {well_radius:.4f} a0")
print(f"square-well depth = {well_depth * hartree_eV:.4f} eV")
print(f"well effective range at threshold = {threshold_range:.4f} a0")
print(f"tail amplitude squared, norm integral = {tail_squared:.6f} 1/a0")
print(f"tail amplitude squared, formula = {tail_predicted:.6f} 1/a0")
print(f"peak/binding, well with free p wave = {peak_free:.4f}")
print(f"peak/binding, well with own p wave = {peak_full:.4f}")
print(f"p phase shift of well at k=gamma = {well_p_wave(gamma)[1]:.4f} rad")
print(f"sum rule, zero range = {f_zero_range:.5f} (no unit)")
print(f"sum rule, corrected formula = {f_corrected:.5f} (no unit)")
print(f"sum rule, complete well = {f_well:.5f} (no unit)")
print("Cross sections in a0^2; x = photon energy / binding energy")
print("x     zero-range  corrected  well,free-p  well,own-p")
for x in (1.1, 1.25, 1.5, 2.0, 3.0, 5.0, 10.0):
    k = gamma * np.sqrt(x - 1)
    print(f"{x:5.2f} {sigma_formula(k):10.4f} {enhancement * sigma_formula(k):10.4f}"
          f" {sigma_free(k):12.4f} {sigma_full(k):11.4f}")
print("ALL CHECKS PASSED")
```

Output:

```
gamma = 0.25 1/a0
effective range rho = 2.00 a0
gamma*rho = 0.500 (no unit)
enhancement 1/(1-gamma*rho) = 2.000 (no unit)
binding energy = 0.8504 eV
peak photon energy = 1.7007 eV
peak wavelength = 729.0 nm
peak sigma, zero range = 0.4891 a0^2
peak sigma, zero range = 1.3695e-17 cm^2
peak sigma, corrected = 0.9781 a0^2
peak sigma, corrected = 2.7391e-17 cm^2
largest relative error, 3D quadrature = 1.2e-10
numerical peak/binding, zero range = 2.00000
square-well radius = 2.6163 a0
square-well depth = 8.0409 eV
well effective range at threshold = 2.0950 a0
tail amplitude squared, norm integral = 1.000000 1/a0
tail amplitude squared, formula = 1.000000 1/a0
peak/binding, well with free p wave = 1.9943
peak/binding, well with own p wave = 2.0763
p phase shift of well at k=gamma = 0.0425 rad
sum rule, zero range = 1.00000 (no unit)
sum rule, corrected formula = 2.00000 (no unit)
sum rule, complete well = 1.00000 (no unit)
Cross sections in a0^2; x = photon energy / binding energy
x     zero-range  corrected  well,free-p  well,own-p
 1.10     0.0930     0.1859       0.1857      0.1925
 1.25     0.2504     0.5008       0.4999      0.5254
 1.50     0.4099     0.8197       0.8177      0.8773
 2.00     0.4891     0.9781       0.9739      1.0817
 3.00     0.4099     0.8197       0.8118      0.9340
 5.00     0.2504     0.5008       0.4879      0.5091
10.00     0.1056     0.2113       0.1914      0.0793
ALL CHECKS PASSED
```
